# The Fert-Levy three-site interaction from scattering on a heavy nonmagnetic impurity: a program that tests the result

```python
"""
Three-site (Fert-Levy) Dzyaloshinskii-Moriya coupling, result under test:
  E = D.(S_A x S_B),  D = (4 J^2/pi) N Im int^{E_F} g q dE,  N = n_A x n_B,
and for a d-wave impurity at large distance
  D = -(3 m J^2/(pi^3 hbar^2)) sin(dp-dm) cos(kF L+dp+dm) c N/(RA RB RAB L).
Symbols: spins at RA*n_A and RB*n_B, impurity at the origin, c = n_A.n_B,
RAB = distance of the spins, L = RA+RB+RAB, dp/dm = phase shifts for j=5/2, 3/2,
J = contact exchange (J delta(r-R) sigma.S, unit vectors S), and the electron
Green function between the spins is G_AB = g - i q sigma.N.
Continuum functions use hbar^2/m = 1 and lengths in angstrom; the factor
hbar^2/m in eV angstrom^2 is restored when energies are printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import spherical_jn, spherical_yn, eval_legendre

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)

# ---------------------------------------------------------------------------
# Cluster: s orbitals at A and B, a d shell with lambda l.s at the impurity.
# Energies in units of a reference hopping energy.
# ---------------------------------------------------------------------------


def d_harmonics(n):
    x, y, z = n
    p, m = x + 1j * y, x - 1j * y
    a = np.sqrt(15 / (2 * np.pi))
    return np.array([a * p**2 / 4, -a * p * z / 2,
                     np.sqrt(5 / np.pi) * (3 * z**2 - 1) / 4,
                     a * m * z / 2, a * m**2 / 4])


def d_angular_momentum():
    raising = np.zeros((5, 5), dtype=complex)
    for i in range(1, 5):
        m = 2 - i
        raising[i - 1, i] = np.sqrt(6 - m * (m + 1))
    lowering = raising.conj().T
    return [(raising + lowering) / 2, (raising - lowering) / 2j,
            np.diag([2, 1, 0, -1, -2]).astype(complex)]


def cluster_couplings(n_a, n_b, lam=0.3):
    """Return coupling tensor / J^2 from diagonalization and from g and q."""
    orb = np.zeros((7, 7), dtype=complex)
    orb[0, 1] = orb[1, 0] = -0.4
    orb[2:, 2:] = -0.5 * np.eye(5)
    for site, n in enumerate((n_a, n_b)):
        orb[site, 2:] = 0.8 * d_harmonics(n)
        orb[2:, site] = orb[site, 2:].conj()
    h0 = np.kron(orb, np.eye(2))
    for l_mat, s_mat in zip(d_angular_momentum(), pauli):
        h0[4:, 4:] += lam * np.kron(l_mat, s_mat) / 2
    levels = np.linalg.eigvalsh(h0)
    gaps = np.diff(levels)
    filled = int(np.argmax(gaps)) + 1
    mu = (levels[filled - 1] + levels[filled]) / 2
    assert gaps.max() > 0.05 and filled % 2 == 0

    exch = 1e-3

    def energy(s_a, s_b):
        h = h0.copy()
        h[0:2, 0:2] += exch * np.einsum('i,ijk->jk', s_a, pauli)
        h[2:4, 2:4] += exch * np.einsum('i,ijk->jk', s_b, pauli)
        return np.linalg.eigvalsh(h)[:filled].sum()

    unit = np.eye(3)
    direct = np.array([[(energy(unit[a], unit[b]) - energy(unit[a], -unit[b]))
                        / (2 * exch**2) for b in range(3)] for a in range(3)])

    normal = np.cross(n_a, n_b)
    n2 = normal @ normal
    sig_n = np.einsum('i,ijk->jk', normal, pauli)
    x, w = np.polynomial.legendre.leggauss(240)
    x, w = (x + 1) / 2, w / 2
    omega, weight = 0.4 * x / (1 - x), 0.4 * w / (1 - x)**2
    iso = aniso = dm = 0.0
    for om, wt in zip(omega, weight):
        gf = np.linalg.inv((mu + 1j * om) * np.eye(14) - h0)[0:2, 2:4]
        g = np.trace(gf) / 2
        q = 0.5j * np.trace(sig_n @ gf) / n2
        iso += wt * 2 / np.pi * (g * g - q * q * n2).real
        aniso += wt * 4 / np.pi * (q * q).real
        dm -= wt * 4 / np.pi * (g * q).real
    d_vec = dm * normal
    eps = np.array([[0, d_vec[2], -d_vec[1]], [-d_vec[2], 0, d_vec[0]],
                    [d_vec[1], -d_vec[0], 0]])
    formula = iso * np.eye(3) + aniso * np.outer(normal, normal) + eps
    return direct, formula


def dm_vector(tensor):
    a = (tensor - tensor.T) / 2
    return np.array([a[1, 2], a[2, 0], a[0, 1]])


dir_a = np.array([1.0, 2.0, 2.0]) / 3
dir_b = np.array([2.0, -1.0, 3.0]) / np.sqrt(14)
t_direct, t_formula = cluster_couplings(dir_a, dir_b)
d_direct, d_formula = dm_vector(t_direct), dm_vector(t_formula)
d_size = np.linalg.norm(d_direct)
assert d_size > 1e-5
assert np.abs(t_direct - t_formula).max() < 1e-3 * np.abs(t_direct).max()
assert np.linalg.norm(d_direct - d_formula) < 2e-3 * d_size
normal_ab = np.cross(dir_a, dir_b)
normal_ab /= np.linalg.norm(normal_ab)
off_axis = np.linalg.norm(d_direct - (d_direct @ normal_ab) * normal_ab) / d_size
assert off_axis < 1e-3
right_b = np.array([2.0, 1.0, -2.0]) / 3
d_right = np.linalg.norm(dm_vector(cluster_couplings(dir_a, right_b)[0]))
d_no_so = np.linalg.norm(dm_vector(cluster_couplings(dir_a, dir_b, 0.0)[0]))
assert d_right < 1e-3 * d_size and d_no_so < 1e-3 * d_size

# ---------------------------------------------------------------------------
# Sign and geometry of q: first-order scattering from W(r) sigma.L,
# three-dimensional quadrature against the partial-wave sum.
# ---------------------------------------------------------------------------
k_b, r_max = 1.1, 4.0
pos_a, pos_b = 5.0 * dir_a, 6.0 * dir_b
xr, wr = np.polynomial.legendre.leggauss(48)
rad, w_rad = r_max * (xr + 1) / 2, r_max * wr / 2
ct, w_ct = np.polynomial.legendre.leggauss(48)
phi = 2 * np.pi * np.arange(80) / 80
rr, cc, pp = np.meshgrid(rad, ct, phi, indexing='ij')
st = np.sqrt(1 - cc**2)
pts = np.stack([rr * st * np.cos(pp), rr * st * np.sin(pp), rr * cc], axis=-1)
vol = (w_rad * rad**2 * np.exp(-rad**2))[:, None, None] * w_ct[None, :, None]
vol = vol * (2 * np.pi / 80)
dist_a = np.linalg.norm(pts - pos_a, axis=-1)
dist_b = np.linalg.norm(pts - pos_b, axis=-1)
g_a = -np.exp(1j * k_b * dist_a) / (2 * np.pi * dist_a)
g_b = -np.exp(1j * k_b * dist_b) / (2 * np.pi * dist_b)
slope_b = g_b * (1j * k_b - 1 / dist_b)
gradient = (slope_b / dist_b)[..., None] * (pts - pos_b)
born_vec = ((vol * g_a)[..., None] * np.cross(pts, gradient)).sum(axis=(0, 1, 2))

cos_b = dir_a @ dir_b
q_sum = 0.0
for ell in range(1, 17):
    radial = np.sum(w_rad * rad**2 * np.exp(-rad**2)
                    * spherical_jn(ell, k_b * rad)**2)
    split = -2 * k_b * (2 * ell + 1) * radial
    dleg = ell * (eval_legendre(ell - 1, cos_b)
                  - cos_b * eval_legendre(ell, cos_b)) / (1 - cos_b**2)
    hank = [spherical_jn(ell, k_b * r) + 1j * spherical_yn(ell, k_b * r)
            for r in (5.0, 6.0)]
    q_sum += k_b / (2 * np.pi) * split * dleg * hank[0] * hank[1]
wave_vec = q_sum * np.cross(dir_a, dir_b)
born_err = np.linalg.norm(born_vec - wave_vec) / np.linalg.norm(wave_vec)
assert born_err < 1e-5

# ---------------------------------------------------------------------------
# Worked example: attractive d-wave shell of radius a_shell. The dimensionless
# strength is s0 - eta*(l.s), so eta > 0 raises j=5/2. Bound state if s > 5.
# ---------------------------------------------------------------------------
k_f, exchange = 1.3, 20.0
r_a, r_b, angle = 8.0, 10.0, 60.0
a_shell, s0, eta0 = 1.5, 3.0, 0.10
h2m = const.hbar**2 / const.m_e / const.e * 1e20


def hankel2(x):
    return 1j * np.exp(1j * x) / x * (1 + 3j / x - 3 / x**2)


def strengths(eta):
    return s0 - eta * 1.0, s0 + eta * 1.5


def shell_amplitude(k, s):
    """Dyson equation solved for the shell."""
    x = k * a_shell
    j = spherical_jn(2, x)
    return s * x * j**2 / (1 - 1j * s * x * j * hankel2(x))


def shell_phase(k, s):
    """Phase shift from matching the waves across the shell."""
    x = k * a_shell
    j, dj = spherical_jn(2, x), k * spherical_jn(2, x, derivative=True)
    n, dn = spherical_yn(2, x), k * spherical_yn(2, x, derivative=True)
    beta = dj / j - s / a_shell
    return np.arctan((dj - beta * j) / (dn - beta * n)) % np.pi


def side_ab(ra, rb, c):
    return np.sqrt(ra**2 + rb**2 - 2 * ra * rb * c)


def g_and_q(k, ra, rb, c, eta):
    s_p, s_m = strengths(eta)
    t_p, t_m = shell_amplitude(k, s_p), shell_amplitude(k, s_m)
    hh = hankel2(k * ra) * hankel2(k * rb)
    rab = side_ab(ra, rb, c)
    g = -np.exp(1j * k * rab) / (2 * np.pi * rab)
    g = g + 2 * k * (3 * t_p + 2 * t_m) * hh * (3 * c**2 - 1) / 2 / (4 * np.pi)
    q = k / (2 * np.pi) * (t_p - t_m) * 3 * c * hh
    return g, q


x_leg, w_leg = np.polynomial.legendre.leggauss(500)
k_real, w_real = k_f * (x_leg + 1) / 2, k_f * w_leg / 2
u_lag, w_lag = np.polynomial.laguerre.laggauss(40)


def real_axis(ra, rb, c, eta):
    """Imaginary parts of the energy integrals of g q, g^2-q^2 N^2 and q^2."""
    g, q = g_and_q(k_real, ra, rb, c, eta)
    wk = w_real * k_real
    return (np.sum(wk * g * q).imag,
            np.sum(wk * (g * g - q * q * (1 - c * c))).imag,
            np.sum(wk * q * q).imag)


def contour(ra, rb, c, eta):
    """Complex energy integral of g q along k = k_f + i y."""
    per = ra + rb + side_ab(ra, rb, c)
    k = k_f + 1j * u_lag / per
    g, q = g_and_q(k, ra, rb, c, eta)
    return -1j * np.sum(w_lag * np.exp(u_lag) * k * g * q) / per


delta_p, delta_m = [shell_phase(k_f, s) for s in strengths(eta0)]
for s, d in zip(strengths(eta0), (delta_p, delta_m)):
    assert s < 5
    assert abs(shell_amplitude(k_f, s) - np.exp(1j * d) * np.sin(d)) < 1e-10


def far_law(ra, rb, c):
    """Complex far form; its imaginary part gives the stated cosine law."""
    rab = side_ab(ra, rb, c)
    per = ra + rb + rab
    phase = k_f * per + delta_p + delta_m
    return (-1j * 3 * c * np.sin(delta_p - delta_m) * np.exp(1j * phase)
            / (4 * np.pi**2 * ra * rb * rab * per))


def endpoint(ra, rb, c):
    g, q = g_and_q(k_f, ra, rb, c, eta0)
    return k_f * g * q / (1j * (ra + rb + side_ab(ra, rb, c)))


cos_t = np.cos(np.radians(angle))
sin_t = np.sin(np.radians(angle))
r_ab = side_ab(r_a, r_b, cos_t)
perimeter = r_a + r_b + r_ab
to_micro = 4 * exchange**2 / (np.pi * h2m) * 1e6
im_dm, im_iso, im_aniso = real_axis(r_a, r_b, cos_t, eta0)
c_full = contour(r_a, r_b, cos_t, eta0)
assert abs(im_dm - c_full.imag) < 1e-5 * abs(c_full)

scales = [1, 2, 4, 8, 16, 32]
full = np.array([contour(f * r_a, f * r_b, cos_t, eta0) for f in scales])
far = np.array([far_law(f * r_a, f * r_b, cos_t) for f in scales])
end = np.array([endpoint(f * r_a, f * r_b, cos_t) for f in scales])
err_far, err_end = np.abs(far / full - 1), np.abs(end / full - 1)
assert err_far[-1] < 0.05 and 1.5 < err_far[-2] / err_far[-1] < 2.6
assert err_end[0] < err_far[0] and err_end[-1] < 0.02
decay = np.log2(abs(full[-2]) / abs(full[-1]))
assert abs(decay - 4) < 0.1

d_full = to_micro * sin_t * im_dm
d_far = to_micro * sin_t * far[0].imag
d_end = to_micro * sin_t * end[0].imag
k_iso = -to_micro / 2 * im_iso
k_aniso = -to_micro * sin_t**2 * im_aniso
prefactor = 3 * exchange**2 / (np.pi**3 * h2m)
stated = (-prefactor * 1e6 * np.sin(delta_p - delta_m)
          * np.cos(k_f * perimeter + delta_p + delta_m)
          * cos_t * sin_t / (r_a * r_b * r_ab * perimeter))
assert abs(stated - d_far) < 1e-9 * to_micro * abs(far[0])

# Small spin-orbit strength: the complex coupling must be linear in eta.
small = contour(r_a, r_b, cos_t, 1e-3) / 1e-3
smaller = contour(r_a, r_b, cos_t, 5e-4) / 5e-4
assert abs(small / smaller - 1) < 2e-3

# Resonant level: amplitude difference against the first-order formula, and
# the count of d electrons by quadrature (half-width = 1).
lam_small = 1e-4
for z_d in (1, 3, 5, 7, 9):
    d_res = np.pi * z_d / 10
    level = 1 / np.tan(d_res)
    count = quad(lambda e: 10 / np.pi / ((e - level)**2 + 1), -np.inf, 0)[0]
    assert abs(count - z_d) < 1e-6
    amp = [1 / (level + lam_small * ls - 1j) for ls in (1.0, -1.5)]
    first = -2.5 * lam_small * np.sin(d_res)**2 * np.exp(2j * d_res)
    assert abs((amp[0] - amp[1]) / first - 1) < 1e-3

# ---------------------------------------------------------------------------
print("CLUSTER TEST (energies in units of the reference hopping)")
print("D/J^2 by diagonalization, x y z:", np.array2string(d_direct, precision=6))
print("D/J^2 from g and q,       x y z:", np.array2string(d_formula, precision=6))
print(f"part of D off the cross product, relative: {off_axis:.1e}")
print(f"|D| at 90 deg / |D| at general angle: {d_right / d_size:.1e}")
print(f"|D| without spin-orbit / |D| with it: {d_no_so / d_size:.1e}")
print(f"Born integral against partial waves, relative error: {born_err:.1e}")
print("WORKED EXAMPLE, INPUT")
print(f"k_F = {k_f} 1/angstrom, J = {exchange} eV angstrom^3")
print(f"R_A = {r_a} angstrom, R_B = {r_b} angstrom, angle = {angle} deg")
print(f"shell radius = {a_shell} angstrom, s0 = {s0}, eta = {eta0}")
print("INTERMEDIATE VALUES")
print(f"hbar^2/m = {h2m:.4f} eV angstrom^2, E_F = {h2m * k_f**2 / 2:.3f} eV")
print(f"R_AB = {r_ab:.4f} angstrom, perimeter L = {perimeter:.4f} angstrom")
print(f"shell strengths: j=5/2 {strengths(eta0)[0]:.3f}, "
      f"j=3/2 {strengths(eta0)[1]:.3f}")
print(f"phase shifts: j=5/2 {np.degrees(delta_p):.3f} deg, "
      f"j=3/2 {np.degrees(delta_m):.3f} deg")
print(f"sin(dp-dm) = {np.sin(delta_p - delta_m):.5f}")
print(f"k_F L + dp + dm = {k_f * perimeter + delta_p + delta_m:.4f} rad, "
      f"cosine = {np.cos(k_f * perimeter + delta_p + delta_m):.5f}")
print(f"3 m J^2/(pi^3 hbar^2) = {prefactor:.4f} eV angstrom^4")
print("RESULTS (D is the component along n_A x n_B / |n_A x n_B|)")
print(f"D, full energy integral = {d_full:.4f} microeV "
      f"= {d_full * 1e-3 * const.e / const.k:.4f} mK"
      if False else
      f"D, full energy integral = {d_full:.4f} microeV "
      f"= {d_full * 1e-6 * const.e / const.k * 1e3:.3f} mK")
print(f"D, far law = {d_far:.4f} microeV")
print(f"D, endpoint with full g and h_2 = {d_end:.4f} microeV")
print(f"isotropic coupling K of K S_A.S_B = {k_iso:.4f} microeV")
print(f"symmetric anisotropy along the normal = {k_aniso:.5f} microeV")
print(f"canting angle arctan|D/K| = "
      f"{np.degrees(np.arctan2(abs(d_full), abs(k_iso))):.3f} deg")
print("SIZE OF TRIANGLE: scale, error of far law, error of endpoint formula")
for f, e1, e2 in zip(scales, err_far, err_end):
    print(f"  {f:2d}  {e1:.4f}  {e2:.4f}  (relative, complex amplitude)")
print(f"decay exponent between scales 16 and 32 = {decay:.4f}")
print("ANGLE (deg) and D (microeV), R_A and R_B fixed")
for ang in (30, 60, 90, 120, 150):
    c, s = np.cos(np.radians(ang)), np.sin(np.radians(ang))
    val = to_micro * s * real_axis(r_a, r_b, c, eta0)[0]
    print(f"  {ang:3d}  {val + 0.0:.4f}")
print("SPIN-ORBIT STRENGTH eta, D (microeV), D/eta (microeV)")
for eta in (0.025, 0.05, 0.10, 0.20):
    val = to_micro * sin_t * real_axis(r_a, r_b, cos_t, eta)[0]
    print(f"  {eta:.3f}  {val:.4f}  {val / eta:.3f}")
print("RESONANCE FILLING Z_d and sin^2(pi Z_d/10)")
print("  " + ", ".join(f"{z}: {np.sin(np.pi * z / 10)**2:.4f}"
                       for z in (1, 3, 5, 7, 9)))
print("no test failed")
```

It prints:

```
CLUSTER TEST (energies in units of the reference hopping)
D/J^2 by diagonalization, x y z: [ 0.199033  0.024879 -0.124395]
D/J^2 from g and q,       x y z: [ 0.199033  0.024879 -0.124396]
part of D off the cross product, relative: 5.9e-10
|D| at 90 deg / |D| at general angle: 4.8e-09
|D| without spin-orbit / |D| with it: 3.4e-09
Born integral against partial waves, relative error: 4.2e-11
WORKED EXAMPLE, INPUT
k_F = 1.3 1/angstrom, J = 20.0 eV angstrom^3
R_A = 8.0 angstrom, R_B = 10.0 angstrom, angle = 60.0 deg
shell radius = 1.5 angstrom, s0 = 3.0, eta = 0.1
INTERMEDIATE VALUES
hbar^2/m = 7.6200 eV angstrom^2, E_F = 6.439 eV
R_AB = 9.1652 angstrom, perimeter L = 27.1652 angstrom
shell strengths: j=5/2 2.900, j=3/2 3.150
phase shifts: j=5/2 51.863 deg, j=3/2 68.074 deg
sin(dp-dm) = -0.27919
k_F L + dp + dm = 37.4080 rad, cosine = 0.95792
3 m J^2/(pi^3 hbar^2) = 5.0790 eV angstrom^4
RESULTS (D is the component along n_A x n_B / |n_A x n_B|)
D, full energy integral = 26.6799 microeV = 309.607 mK
D, far law = 29.5300 microeV
D, endpoint with full g and h_2 = 29.5888 microeV
isotropic coupling K of K S_A.S_B = 187.9762 microeV
symmetric anisotropy along the normal = -0.10505 microeV
canting angle arctan|D/K| = 8.078 deg
SIZE OF TRIANGLE: scale, error of far law, error of endpoint formula
   1  0.5411  0.1086  (relative, complex amplitude)
   2  0.2877  0.0652  (relative, complex amplitude)
   4  0.1309  0.0393  (relative, complex amplitude)
   8  0.0708  0.0186  (relative, complex amplitude)
  16  0.0315  0.0101  (relative, complex amplitude)
  32  0.0172  0.0050  (relative, complex amplitude)
decay exponent between scales 16 and 32 = 3.9952
ANGLE (deg) and D (microeV), R_A and R_B fixed
   30  27.9202
   60  26.6799
   90  0.0000
  120  10.1310
  150  -2.8912
SPIN-ORBIT STRENGTH eta, D (microeV), D/eta (microeV)
  0.025  6.7313  269.254
  0.050  13.4543  269.086
  0.100  26.6799  266.799
  0.200  50.8216  254.108
RESONANCE FILLING Z_d and sin^2(pi Z_d/10)
  1: 0.0955, 3: 0.6545, 5: 1.0000, 7: 0.6545, 9: 0.0955
no test failed
```
